# Why a small subspace eigenproblem limits plane-wave strong scaling: test program

```python
"""
Result under test: the dense subspace eigenproblem of a plane-wave cycle has a
small flop share, yet one-stage tridiagonalization needs O(n) successive
collectives, a time that does not shrink with the number of ranks P.
Two-stage reduction (full -> band b -> tridiagonal) has b times fewer
machine-wide collectives and b times higher arithmetic intensity, but keeps a
chain of O(n) small tasks, about 3n with the row-wise task cut used here
(the factor depends on how the tasks are cut).
Symbols: n subspace dimension, q x q = P ranks, L = log2(q) rounds per collective,
alpha latency, beta network bandwidth, B memory bandwidth, f flop rate.
All matrices are complex; one complex multiply-add counts as 8 flops.
"""
import time
import numpy as np
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)


def random_hermitian(n):
    X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (X + X.conj().T) / 2


def new_tally():
    return {"rounds": 0, "bytes": 0, "flops": 0}


def sum_over(groups, tally):
    """Recursive-doubling sum inside each group; all groups act at once.
    A broadcast is the same sum with zeros on all ranks but the sender,
    with as many rounds as a binomial tree."""
    size, distance = len(groups[0]), 1
    while distance < size:
        groups = [[g[i] + g[i ^ distance] for i in range(size)] for g in groups]
        tally["rounds"] += 1
        tally["bytes"] += max(x.nbytes for g in groups for x in g)
        distance *= 2
    return groups


def to_columns(parts, tally):
    """Rank (c,c) sends its row part down process column c."""
    q = len(parts)
    groups = [[parts[c] if r == c else 0 * parts[c] for r in range(q)]
              for c in range(q)]
    return [g[0] for g in sum_over(groups, tally)]


def reduce_to_band(A, b, q, tally):
    """Distributed reduction to half-bandwidth b; b = 1 is tridiagonalization."""
    A = A.copy()
    n = len(A)
    index = np.arange(n)
    owner = (index // b) % q
    reflectors = []
    for k in range(0, n - b, b):
        own = [np.flatnonzero((owner == r) & (index >= k + b)) for r in range(q)]
        panel_col, top_row = (k // b) % q, (k // b + 1) % q
        panel = [A[own[r], k:k + b] for r in range(q)]
        zero = np.zeros((b, b), complex)
        pieces = [np.vstack([X.conj().T @ X, X[:b] if r == top_row else zero])
                  for r, X in enumerate(panel)]
        gram_top = sum_over([pieces], tally)[0][0]
        R = np.linalg.cholesky(gram_top[:b]).conj().T
        R_inv = np.linalg.inv(R)
        Q1 = gram_top[b:] @ R_inv
        s = -np.exp(1j * np.angle(np.diag(Q1)))
        K = np.linalg.inv(Q1.conj().T * s - np.eye(b))
        W = [X @ R_inv for X in panel]
        W[top_row][:b] -= np.diag(s)
        packets = [np.vstack([w, K]) for w in W]
        groups = [[p if c == panel_col else 0 * p for c in range(q)]
                  for p in packets]
        received = [g[0] for g in sum_over(groups, tally)]
        W, K = [p[:-b] for p in received], received[0][-b:]
        W_col = to_columns(W, tally)
        groups = []
        for r in range(q):
            row = []
            for c in range(q):
                block = A[np.ix_(own[r], own[c])]
                row.append(block @ (W_col[c] @ K))
                tally["flops"] += 8 * b * block.size
            groups.append(row)
        Z = [g[0] for g in sum_over(groups, tally)]
        inner = [(w @ K).conj().T @ z for w, z in zip(W, Z)]
        gamma = sum_over([inner], tally)[0][0]
        X = [z + w @ gamma / 2 for w, z in zip(W, Z)]
        X_col = to_columns(X, tally)
        for r in range(q):
            for c in range(q):
                A[np.ix_(own[r], own[c])] += (X[r] @ W_col[c].conj().T
                                              + W[r] @ X_col[c].conj().T)
                # Hermitian symmetry: only half of the elements are needed
                tally["flops"] += 16 * b * len(own[r]) * len(own[c]) // 2
        A[k + b:, k:k + b] = 0
        A[k:k + b, k + b:] = 0
        A[k + b:k + 2 * b, k:k + b] = s[:, None] * R
        A[k:k + b, k + b:k + 2 * b] = (s[:, None] * R).conj().T
        reflectors.append((own, W, K))
    return A, reflectors


def back_transform(reflectors, vectors, q, tally):
    V = vectors.astype(complex)
    n = len(V)
    columns = [np.arange(c, n, q) for c in range(q)]
    for own, W, K in reversed(reflectors):
        groups = [[W[r].conj().T @ V[np.ix_(own[r], columns[c])]
                   for r in range(q)] for c in range(q)]
        overlap = [g[0] for g in sum_over(groups, tally)]
        for r in range(q):
            for c in range(q):
                V[np.ix_(own[r], columns[c])] += W[r] @ (K @ overlap[c])
                tally["flops"] += 16 * W[r].size * len(columns[c])
    return V


# ---- distributed reduction: correctness and counted costs ----
n_sim, q_sim = 192, 4
L_sim = int(np.log2(q_sim))
H = random_hermitian(n_sim)
counts = {}
for b in (1, 4):
    tally, back = new_tally(), new_tally()
    band, reflectors = reduce_to_band(H, b, q_sim, tally)
    assert np.abs(np.tril(band, -b - 1)).max() < 1e-12
    values, vectors = np.linalg.eigh(band)
    vectors = back_transform(reflectors, vectors, q_sim, back)
    # CholeskyQR loses a few digits on the last square panels
    assert np.abs(H @ vectors - vectors * values).max() < 1e-7
    assert np.abs(vectors.conj().T @ vectors - np.eye(n_sim)).max() < 1e-7
    panels = n_sim // b - 1
    assert tally["rounds"] == 6 * L_sim * panels
    assert back["rounds"] == L_sim * panels
    # leading-order laws; edge corrections are of relative order b/n or b*q/n
    edge = b / n_sim
    assert abs(tally["flops"] / (16 * n_sim**3 / 3) - 1) < 2 * edge
    assert abs(back["flops"] / (8 * n_sim**3) - 1) < 2 * edge
    volume = 32 * n_sim**2 * L_sim / q_sim
    assert abs(tally["bytes"] / volume - 1) < 4 * edge * q_sim
    assert abs(back["bytes"] / (volume / 2) - 1) < 2 * edge
    counts[b] = tally

# ---- why steps cannot be batched: disturb the far corner of the matrix ----
H_small = random_hermitian(16)
H_moved = H_small.copy()
H_moved[-1, -1] += 1.0
tri_a, tri_b = (reduce_to_band(M, 1, 4, new_tally())[0] for M in (H_small, H_moved))
band_a, band_b = (reduce_to_band(M, 4, 4, new_tally())[0] for M in (H_small, H_moved))
first_change = abs(abs(tri_a[1, 0]) - abs(tri_b[1, 0]))
second_change = abs(abs(tri_a[2, 1]) - abs(tri_b[2, 1]))
panel_change = np.abs(band_a[4:8, :4] - band_b[4:8, :4]).max()
assert first_change < 1e-12 and panel_change < 1e-12
assert second_change > 1e-5


# ---- band to tridiagonal by bulge chasing, with recorded data dependencies ----
def chase(A, b):
    A = A.copy()
    n = len(A)
    ready = np.zeros((n, n), int)
    flops = entries = tasks = 0
    for j in range(n - 2):
        c, r0 = j, j + 1
        while r0 < n - 1:
            r1 = min(r0 + b, n)
            r2 = min(r1 + b, n)
            u = A[r0:r1, c].copy()
            u[0] += np.exp(1j * np.angle(u[0])) * np.linalg.norm(u)
            u /= np.linalg.norm(u)
            A[r0:r1, c:r2] -= 2 * np.outer(u, u.conj() @ A[r0:r1, c:r2])
            A[c:r2, r0:r1] -= 2 * np.outer(A[c:r2, r0:r1] @ u, u.conj())
            boxes = [x for x in (ready[r0:r1, c:r1], ready[r1:r2, r0:r1]) if x.size]
            finish = 1 + max(x.max() for x in boxes)
            for x in boxes:
                x[...] = finish
            length = r1 - r0
            flops += 16 * length * ((r0 - c) + length + (r2 - r1))
            entries += length
            tasks += 1
            c, r0 = r0, r1
    return A, flops, entries, tasks, int(ready.max())


b_chase = 8
chains = {}
for n_chase in (160, 320):
    M = np.triu(np.tril(random_hermitian(n_chase), b_chase), -b_chase)
    T, flops, entries, tasks, chains[n_chase] = chase(M, b_chase)
    assert np.abs(np.tril(T, -2)).max() < 1e-10
    assert np.allclose(np.linalg.eigvalsh(T), np.linalg.eigvalsh(M), atol=1e-9)
    edge = b_chase / n_chase
    assert abs(flops / (24 * b_chase * n_chase**2) - 1) < 2 * edge
    assert abs(entries / (n_chase**2 / 2) - 1) < 2 * edge
    assert abs(tasks / (n_chase**2 / (2 * b_chase)) - 1) < 2 * edge
chain_slope = (chains[320] - chains[160]) / 160
assert chain_slope == 3

# ---- memory-bound work, timed on this machine ----
big = rng.normal(size=(1500, 1500)) + 1j * rng.normal(size=(1500, 1500))
block = rng.normal(size=(1500, 16)) + 1j * rng.normal(size=(1500, 16))
single = block[:, 0].copy()


def best_time(action):
    times = []
    for _ in range(7):
        start = time.perf_counter()
        action()
        times.append(time.perf_counter() - start)
    return min(times)


time_single = best_time(lambda: big @ single)
time_block = best_time(lambda: big @ block) / 16
assert time_block < 0.8 * time_single

# ---- worked example: round model parameters ----
n, grid, b = 4000, 144, 16
f, f_fft, f_small = 500e9, 50e9, 10e9
B, alpha, beta = 50e9, 2e-6, 5e9
g = np.arange(-grid // 4, grid // 4 + 1)
N_G = int(np.sum(g[:, None, None]**2 + g[None, :, None]**2 + g**2 <= (grid // 4)**2))
N_r = grid**3
assert abs(N_G / (np.pi / 48 * N_r) - 1) < 0.01
gemm_flops = 24 * N_G * n**2
fft_flops = n * 2 * 5 * N_r * np.log2(N_r)
eig_flops = 40 / 3 * n**3
flop_share = eig_flops / (eig_flops + gemm_flops + fft_flops)
scalable_one = gemm_flops / f + fft_flops / f_fft


def one_stage(P, lat=alpha, mem=B):
    """Seconds: [level-3 flops, matrix-vector products, latency, volume]."""
    L = np.log2(P) / 2
    return np.array([(8 / 3 + 8) * n**3 / (P * f),
                     8 * n**3 / 3 / P * max(1 / f, 1 / mem),
                     (6 * n + n / b) * L * lat,
                     48 * n**2 * L / (np.sqrt(P) * beta)])


def two_stage(P, width=b):
    """Seconds: [level-3 flops, block products, latency, volume, chase]."""
    L = np.log2(P) / 2
    task = 48 * width**2 / f_small + alpha
    return np.array([(8 / 3 + 16) * n**3 / (P * f),
                     8 * n**3 / 3 / P * max(1 / f, 1 / (width * B)),
                     9 * n / width * L * alpha,
                     72 * n**2 * L / (np.sqrt(P) * beta),
                     task * (3 * n + n**2 / (2 * width * P))])


ranks = (1, 16, 64, 256, 1024, 4096)
share = {P: one_stage(P).sum() / (one_stage(P).sum() + scalable_one / P) for P in ranks}
assert flop_share < 0.02 and share[1] < 0.05 and share[4096] > 0.5
no_memory = {P: one_stage(P, mem=np.inf).sum() / one_stage(P).sum() for P in (1, 4096)}
no_latency = {P: one_stage(P, lat=0).sum() / one_stage(P).sum() for P in (1, 4096)}
assert no_memory[1] < 0.5 and no_memory[4096] > 0.95
assert no_latency[1] > 0.999 and no_latency[4096] < 0.3
assert two_stage(4096).sum() < one_stage(4096).sum()

b_formula = (alpha * 5 * f_small / 32)**(1 / 3)
b_search = minimize_scalar(lambda w: two_stage(1024, w).sum(),
                           bounds=(f / B, 60), method="bounded").x
assert abs(b_search / b_formula - 1) < 0.05  # finite-P chase work is neglected

work_one = scalable_one + one_stage(1).sum()
P_formula = work_one * np.log(2) / (3 * n * alpha)


def cycle(P, solver):
    return scalable_one / P + solver(P).sum()


search = minimize_scalar(lambda x: cycle(2**x, one_stage), bounds=(4, 20),
                         method="bounded")
P_search = 2**search.x
assert 1 < P_search / P_formula < 1.3  # the falling volume term raises the optimum

print(f"simulated grid: n = {n_sim}, ranks = {q_sim**2}")
for width in (1, 4):
    print(f"  b = {width}: rounds = {counts[width]['rounds']}, "
          f"bytes per rank on critical path = {counts[width]['bytes']}")
print(f"corner disturbed: change of 1st off-diagonal = {first_change:.1e}, "
      f"2nd = {second_change:.1e}")
print(f"corner disturbed: change of first band panel (b = 4) = {panel_change:.1e}")
print(f"chase chain, b = 8: n=160: {chains[160]} tasks, n=320: {chains[320]} tasks, "
      f"slope = {chain_slope:.1f} tasks/row")
print(f"timed here, per vector: single = {time_single*1e3:.2f} ms, "
      f"in block of 16 = {time_block*1e3:.2f} ms")
print(f"model: n = {n}, FFT grid = {grid}^3, N_G = {N_G}, b = {b}")
print(f"f = {f/1e9:.0f} GF/s, FFT rate = {f_fft/1e9:.0f} GF/s, "
      f"small-kernel rate = {f_small/1e9:.0f} GF/s")
print(f"B = {B/1e9:.0f} GB/s, beta = {beta/1e9:.0f} GB/s, alpha = {alpha*1e6:.0f} us")
print(f"flops: projection+rotations = {gemm_flops:.3e}, FFT = {fft_flops:.3e}, "
      f"eigenproblem = {eig_flops:.3e}")
print(f"eigenproblem flop share = {100*flop_share:.2f} %")
print(f"scalable part on one rank = {scalable_one:.1f} s")
print("P | scalable ms | one-stage ms | its share % | two-stage ms | its share %")
for P in ranks:
    t1, t2, t0 = one_stage(P).sum(), two_stage(P).sum(), scalable_one / P
    print(f"{P:5d} | {t0*1e3:.1f} | {t1*1e3:.1f} | {100*share[P]:.1f} | "
          f"{t2*1e3:.1f} | {100*t2/(t2+t0):.1f}")
for P in (1, 1024, 4096):
    print(f"P={P} one-stage parts (flops, matvec, latency, volume) ms:",
          " ".join(f"{1e3*x:.2f}" for x in one_stage(P)))
    print(f"P={P} two-stage parts (flops, product, latency, volume, chase) ms:",
          " ".join(f"{1e3*x:.2f}" for x in two_stage(P)))
for P in (1, 4096):
    print(f"P={P}: one-stage time left with infinite memory bandwidth = "
          f"{100*no_memory[P]:.1f} %, with zero latency = {100*no_latency[P]:.1f} %")
print(f"one triangle per rank at P=1024 = {8*n**2/1024/1e3:.0f} kB")
print(f"chase task time = {(48*b**2/f_small+alpha)*1e6:.2f} us, "
      f"chain 3n = {3*n} tasks, mean concurrency = {n/(6*b):.1f} tasks")
print(f"best b at P=1024: formula = {b_formula:.1f}, search = {b_search:.1f}")
print(f"P of minimum one-stage cycle time (fractional L allowed): formula = {P_formula:.0f}, "
      f"search = {P_search:.0f}")
print(f"cycle time at that minimum: one-stage = {cycle(P_search, one_stage)*1e3:.0f} ms, "
      f"two-stage at same P = {cycle(P_search, two_stage)*1e3:.0f} ms")
print("no test failed")
```

Printed output:

```
simulated grid: n = 192, ranks = 16
  b = 1: rounds = 2292, bytes per rank on critical path = 620416
  b = 4: rounds = 564, bytes per rank on critical path = 710656
corner disturbed: change of 1st off-diagonal = 0.0e+00, 2nd = 2.0e-03
corner disturbed: change of first band panel (b = 4) = 0.0e+00
chase chain, b = 8: n=160: 450 tasks, n=320: 930 tasks, slope = 3.0 tasks/row
timed here, per vector: single = 2.59 ms, in block of 16 = 0.62 ms
model: n = 4000, FFT grid = 144^3, N_G = 195269, b = 16
f = 500 GF/s, FFT rate = 50 GF/s, small-kernel rate = 10 GF/s
B = 50 GB/s, beta = 5 GB/s, alpha = 2 us
flops: projection+rotations = 7.498e+13, FFT = 2.569e+12, eigenproblem = 8.533e+11
eigenproblem flop share = 1.09 %
scalable part on one rank = 201.3 s
P | scalable ms | one-stage ms | its share % | two-stage ms | its share %
    1 | 201348.9 | 4778.7 | 2.3 | 4383.8 | 2.1
   16 | 12584.3 | 472.5 | 3.6 | 434.5 | 3.3
   64 | 3146.1 | 277.8 | 8.1 | 206.5 | 6.2
  256 | 786.5 | 251.1 | 24.2 | 131.3 | 14.3
 1024 | 196.6 | 271.2 | 58.0 | 101.5 | 34.0
 4096 | 49.2 | 306.6 | 86.2 | 88.4 | 64.3
P=1 one-stage parts (flops, matvec, latency, volume) ms: 1365.33 3413.33 0.00 0.00
P=1 two-stage parts (flops, product, latency, volume, chase) ms: 2389.33 341.33 0.00 0.00 1653.15
P=1024 one-stage parts (flops, matvec, latency, volume) ms: 1.33 3.33 242.50 24.00
P=1024 two-stage parts (flops, product, latency, volume, chase) ms: 2.33 0.33 22.50 36.00 40.32
P=4096 one-stage parts (flops, matvec, latency, volume) ms: 0.33 0.83 291.00 14.40
P=4096 two-stage parts (flops, product, latency, volume, chase) ms: 0.58 0.08 27.00 21.60 39.14
P=1: one-stage time left with infinite memory bandwidth = 35.7 %, with zero latency = 100.0 %
P=4096: one-stage time left with infinite memory bandwidth = 99.8 %, with zero latency = 5.1 %
one triangle per rank at P=1024 = 125 kB
chase task time = 3.23 us, chain 3n = 12000 tasks, mean concurrency = 41.7 tasks
best b at P=1024: formula = 14.6, search = 14.7
P of minimum one-stage cycle time (fractional L allowed): formula = 5953, search = 6781
cycle time at that minimum: one-stage = 351 ms, two-stage at same P = 116 ms
no test failed
```
